Odd-parity donor levels and the Faulkner route to ionisation energies: a model of N in 3C-SiC

THE TASK

Find the ionisation energy E_I of a donor from two absorption lines of its spectrum at 10 K. The donor is a model of N in 3C-SiC: one electron, one positive charge, and conduction-band valleys that are ellipsoids of revolution about z.

Made-up readings:
  hν₀ (1s → 2p0) = 38.4 meV
  hν± (1s → 2p±) = 43.3 meV
  reading uncertainty of each line: 0.02 meV

Assumed parameters of the model:
  transverse mass m_t = 0.25 m_e
  longitudinal mass m_l = 0.67 m_e
  relative permittivity at room temperature ε_RT = 10.2

Conventions: binding energies E_b are positive and counted down from the conduction-band edge, and E_I is E_b of the 1s ground state. γ = m_t/m_l = 0.373. The envelope function is F. Energies are measured in R and lengths in L:

  R = m_t e⁴ / [2 (4π ε₀ ε)² ħ²],   L = 4π ε₀ ε ħ² / (m_t e²).

In these units the effective-mass Hamiltonian is

  H = −∂²/∂x² − ∂²/∂y² − γ ∂²/∂z² − 2/r.


WRONG ATTEMPT (the answer at the end of this section is wrong)

Step 1. Separate the core from the p levels.

H is even under r → −r, so its odd eigenfunctions obey F(0) = 0. Model the core of the donor by a contact term proportional to δ(r), within one valley and between valleys. Each of its matrix elements contains the product of two envelopes at r = 0, and vanishes when one of them is odd. The p levels therefore keep the energies of H, while the 1s level is shifted. The line gives the distance from the shifted 1s level to the p level:

  E_I = hν± + E_b(2p±),   and equally   E_I = hν₀ + E_b(2p0).

Step 2. Take trial functions and find their energies.

  2p0: z exp(−s),   2p±: x exp(−s) or y exp(−s),   s² = ρ²/a² + z²/b²,   ρ² = x² + y².

Substitute x = a u₁, y = a u₂, z = b u₃, so that s = u. The radial integrals ∫ uᵏ exp(−2u) du from 0 to ∞ are 1/4, 3/8 and 3/4 for k = 2, 3, 4. With n = u/|u|, the averages over the sphere are ⟨n₃²⟩ = 1/3, ⟨n₁²n₃²⟩ = 1/15 and ⟨n₃⁴⟩ = 1/5.

For u₃ exp(−u), leaving out the common factor 4π:

  norm: (1/3)(3/4) = 1/4
  squared derivative along u₁: (1/15)(3/4) = 1/20
  squared derivative along u₃: 1/4 − 2(1/3)(3/8) + (1/5)(3/4) = 3/20

The derivative along the function's own axis thus contributes 3/5, and each of the other two contributes 1/5. Restoring the lengths gives the kinetic energies

  2p0: 2/(5a²) + 3γ/(5b²)
  2p±: 4/(5a²) + γ/(5b²)

For the potential energy let β = b/a < 1 and let μ = n₃. Then r = a u √(1 − (1−β²)μ²). The radial part gives (3/8)/(3/4) = 1/2, and the angular part needs two integrals over μ from 0 to 1:

  J₀ = ∫ dμ/√(1 − (1−β²)μ²) = arccos β / √(1−β²)
  J₂ = ∫ μ² dμ/√(1 − (1−β²)μ²) = [arccos β − β√(1−β²)] / [2(1−β²)^(3/2)]

Hence ⟨2/r⟩ = v/a, with v = 3J₂ for 2p0 and v = (3/2)(J₀ − J₂) for 2p±.

Step 3. Minimise.

At fixed β the energy is t/a² − v/a, with t = 2/5 + 3γ/(5β²) for 2p0 and t = 4/5 + γ/(5β²) for 2p±. The minimum lies at a = 2t/v and equals −v²/(4t). Define Λ as the largest value of v²/(4t) over β:

  2p0: β = 0.730, Λ₀ = 0.4327
  2p±: β = 0.734, Λ± = 0.2965

Each trial function has the symmetry of the lowest level of its kind, so by the variational theorem Λ is a lower bound on that level's binding energy in units of R. For γ = 1 and β → 1 both expressions give 1/4, the hydrogen value for n = 2.

Step 4. Put in the permittivity.

  ε = ε_RT = 10.2, so R = 32.7 meV.

Step 5. Read off the answer.

  E_b(2p±) = Λ± R = 9.69 meV
  E_I = 43.3 + 9.69 = 52.99 meV   (WRONG)


THE SYMPTOM

Step 1 offers two routes to the same E_I, and the attempt used one of them. The other route, with the same R, gives

  E_b(2p0) = Λ₀ R = 14.15 meV
  E_I = 38.4 + 14.15 = 52.55 meV

One donor has received two ionisation energies, 0.45 meV apart. The readings can account for at most twice the uncertainty of one line, 0.04 meV, which is less.

The same conflict shows in the spacing of the p levels. The attempt predicts (Λ₀ − Λ±)R = 4.45 meV, whereas the lines are 4.90 meV apart. The 1s level cancels from this spacing, so the core shift cannot repair it.


THE FAULTY LINE

The fault is in step 4: "ε = ε_RT".

The lines were read at 10 K, so R must contain the permittivity of the crystal at that temperature. Equating it with the room-temperature value is an extra premise, and the readings contradict it. With the masses held at their assumed values, ε is the one parameter left in the p levels, and the measured spacing fixes it. Steps 1 to 3 do not contain ε and stand as written.


MENDED DERIVATION

Replace step 4 by a fit to the spacing of the p levels. Subtracting the two relations of step 1 gives

  hν± − hν₀ = E_b(2p0) − E_b(2p±) = (Λ₀ − Λ±) R.

Therefore

  R = (hν± − hν₀)/(Λ₀ − Λ±) = 36.0 meV.

The definition of R then gives the low-temperature permittivity of the model. With Ry = m_e e⁴/[2(4πε₀)²ħ²],

  ε_fit = √[(m_t/m_e) Ry / R] = 9.72.

Now repeat step 5:

  E_b(2p±) = Λ± R = 10.66 meV
  E_I = 43.3 + 10.66 = 53.96 meV

The route through 2p0 gives 38.4 + 15.56 = 53.96 meV. This agreement is built in by the fit, so it checks the arithmetic and not the model.

The steps combine into one formula:

  E_I = hν± + κ (hν± − hν₀),   κ = Λ±/(Λ₀ − Λ±) = 2.18.

Neither ε nor the absolute size of the masses appears in it. The masses enter through their ratio γ.

The formula also shows how reading errors grow. The coefficient of hν± is 1 + κ and that of hν₀ is −κ, so in the worst case E_I is off by (1 + 2κ) times the uncertainty of one line, here 0.11 meV.


SIZE OF THE ERROR

  quantity            with ε_RT       with ε_fit
  ε                   10.2            9.72
  E_b(2p±) in meV     9.69            10.66
  E_I in meV          52.99           53.96

The slip makes E_I too small by

  ΔE = E_b(2p±) [1 − (ε_fit/ε_RT)²] = 0.97 meV,

where E_b(2p±) is the mended value. That is 9.1 per cent of the 2p± binding energy and 1.8 per cent of E_I. It exceeds the worst-case reading error found above.

The slip carries over to carrier concentrations. Take a non-degenerate n-type sample with donor density N_D, fully ionised acceptors of density N_A, and one bound donor level of degeneracy factor g. With N_C the effective density of states of the conduction band, the electron density n obeys

  n (n + N_A)/(N_D − N_A − n) = (N_C/g) exp(−E_I/k_BT).

If the same E_I is used at 40 K, the slip multiplies the right-hand side by exp(ΔE/k_BT) = 1.33. Where n is much smaller than both N_A and N_D − N_A, the left-hand side reduces to n N_A/(N_D − N_A), and n is too large by the same factor.


CHECK OF THE TRIAL FUNCTIONS

The fit uses the difference Λ₀ − Λ±, so errors of the trial functions must be compared with the slip. Diagonalise H in normalised Gaussians z exp(−A_i ρ² − B_i z²) for 2p0 and x exp(−A_i ρ² − B_i z²) for 2p±. The exponents, in units of 1/L², are A_i = 0.01 × 2.5ᵏ with k = 0 to 7, each combined with the three ratios B_i/A_i = 1.2 × 1.6ˡ, l = 0, 1, 2.

Write A = A_i + A_j, B = B_i + B_j, C = B − A, and, with μ running from 0 to 1,

  K₀ = ∫ μ² dμ/(A + Cμ²)²,   K₁ = ∫ (1 − μ²) dμ/(A + Cμ²)².

The overlaps S and the ratios H/S of the matrix elements are

  2p0: S = (2√(A_iA_j)/A) (2√(B_iB_j)/B)^(3/2)
       H/S = 4A_iA_j/A + 6γB_iB_j/B − (8/√π) A B^(3/2) K₀
  2p±: S = (2√(A_iA_j)/A)² (2√(B_iB_j)/B)^(1/2)
       H/S = 8A_iA_j/A + 2γB_iB_j/B − (4/√π) A² B^(1/2) K₁

The lowest eigenvalues give Λ₀ = 0.4330 and Λ± = 0.2966, within 1 per cent of the values in step 3. Put into the formula for E_I, they give 53.96 meV. The change from the mended result is less than a fifth of the error made by the slip.


RULE FOR THE NEXT SPECTRUM

Compute Λ₀ and Λ± from γ, fit R to the measured 2p0–2p± spacing, and then add E_b(2p±) to hν±. If a permittivity from another temperature is proposed, test it first against that spacing.